# Pulay Stress of a Small Carbon PAW Dataset: verification in Python

```python
"""Pulay stress of a plane-wave PAW calculation.
Result under test: P_N - P_Ecut = (2 Ecut / 3 V) dE/dEcut, where P = -dE/dV,
P_N keeps the set of plane waves fixed and P_Ecut keeps the cutoff fixed.
E: energy, V: volume, Ecut: kinetic-energy cutoff, N: number of plane waves.
A carbon dataset with one s and one p partial wave is generated from an LDA
atom. It supplies an atomic estimate and a diamond-structure test with frozen
atomic potentials of finite range. Internal units are hartree and bohr.
"""
import numpy as np
from numpy.polynomial import Polynomial
from numpy.polynomial.legendre import leggauss
from scipy import constants as const
from scipy.interpolate import BSpline, CubicSpline
from scipy.linalg import cholesky, eigh, solve_triangular
from scipy.special import spherical_jn
from pyscf.dft import libxc

HA = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0] * 1e10
GPA = const.e * 1e30 / 1e9          # GPa per eV/angstrom^3
Z = 6
RC_ANG = 0.74
VOL_ATOM = 6.0                      # angstrom^3
R_END = 2.8                         # bohr, end of atomic potential in crystal
rc = RC_ANG / BOHR
S_MAX = np.sqrt(45.0)


def panel(a, b, n):
    x, w = leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


# Radial quadrature in s = sqrt(r), split at the augmentation radius.
s_in, w_in = panel(0.0, np.sqrt(rc), 120)
s_out, w_out = panel(np.sqrt(rc), S_MAX, 700)
s = np.concatenate([s_in, s_out])
r = s**2
wr = 2 * s * np.concatenate([w_in, w_out])
inside = r < rc


def spline_basis(l, intervals=80, degree=7):
    """Orthonormal radial functions u(r) made of B-splines in sqrt(r)."""
    knots = np.concatenate([np.zeros(degree),
                            np.linspace(0.0, S_MAX, intervals + 1),
                            np.full(degree, S_MAX)])
    count = len(knots) - degree - 1
    splines = BSpline(knots, np.eye(count), degree)
    # Spline number i starts as s**i; keep those at least as small as r**(l+1).
    keep = slice(2 * l + 2, count - 1)
    u = splines(s).T[keep]
    du = splines.derivative()(s).T[keep] / (2 * s)
    lower = cholesky((u * wr) @ u.T, lower=True)
    u = solve_triangular(lower, u, lower=True)
    du = solve_triangular(lower, du, lower=True)
    kinetic = 0.5 * (du * wr) @ du.T
    kinetic += 0.5 * l * (l + 1) * (u * wr / r**2) @ u.T
    return u, kinetic


basis = [spline_basis(l) for l in (0, 1)]


def all_electron(l, potential):
    u, kinetic = basis[l]
    e, c = eigh(kinetic + (u * wr * potential) @ u.T)
    return e, c.T @ u


# Self-consistent spherical atom, configuration 1s2 2s2 2p2.
screening = 4 * (1 - np.exp(-2 * r)) / r
s_full = np.concatenate([[0.0], s])
for iteration in range(90):
    v_ae = -Z / r + screening
    e_s, u_s = all_electron(0, v_ae)
    e_p, u_p = all_electron(1, v_ae)
    radial_density = 2 * u_s[0]**2 + 2 * u_s[1]**2 + 2 * u_p[0]**2
    charge = CubicSpline(s_full, np.concatenate(
        [[0.0], 2 * s * radial_density])).antiderivative()(s)
    outer = CubicSpline(s_full, np.concatenate(
        [[0.0], 2 * radial_density / s])).antiderivative()(s)
    density = radial_density / (4 * np.pi * r**2)
    v_xc = np.asarray(libxc.eval_xc('lda,vwn', density)[1][0]).ravel()
    new = charge / r + outer[-1] - outer + v_xc
    change = np.max(np.abs(new - screening))
    screening = screening + 0.4 * (new - screening)
assert change < 1e-5, change
assert abs(charge[-1] - Z) < 1e-4, charge[-1]
reference = [(e_s[1], u_s[1]), (e_p[0], u_p[0])]


def derivatives_at_rc(values, count):
    near = np.abs(r - rc) < 0.3
    fit = Polynomial.fit(r[near], values[near], 10)
    return np.array([fit.deriv(k)(rc) if k else fit(rc)
                     for k in range(count)])


# The all-electron waves must obey their radial equation at rc.
v_rc = derivatives_at_rc(v_ae, 1)[0]
residuals = []
for l, (eps, u) in enumerate(reference):
    d = derivatives_at_rc(u, 3)
    residuals.append(abs(
        d[2] - (2 * (v_rc - eps) + l * (l + 1) / rc**2) * d[0]))
assert max(residuals) < 1e-3, residuals


def even_fit(lead, derivs):
    powers = lead + 2 * np.arange(len(derivs))
    matrix = [[np.prod([float(p - j) for j in range(k)]) * rc**float(p - k)
               for p in powers] for k in range(len(derivs))]
    return powers, np.linalg.solve(np.array(matrix), derivs)


def make_dataset(depth):
    powers, coef = even_fit(0, derivatives_at_rc(v_ae, 3))
    smooth_v = sum(c * r**float(p) for p, c in zip(powers, coef))
    smooth_v = smooth_v + depth * (1 - r**2 / rc**2)**3
    v_loc = np.where(inside, smooth_v, v_ae)
    channels = []
    for l, (eps, u) in enumerate(reference):
        powers, coef = even_fit(l + 1, derivatives_at_rc(u, 4))
        poly = sum(c * r**float(p) for p, c in zip(powers, coef))
        bend = sum(c * (p * (p - 1) - l * (l + 1)) * r**float(p - 2)
                   for p, c in zip(powers, coef))
        u_smooth = np.where(inside, poly, u)
        chi = np.where(inside, (eps - v_loc) * poly + 0.5 * bend, 0.0)
        coupling = np.sum(wr * chi * u_smooth)
        q_aug = np.sum((wr * (u**2 - u_smooth**2))[inside])
        channels.append((u_smooth, chi / coupling,
                         coupling + eps * q_aug, q_aug))
    return v_loc, channels


def augmentation_energy(l, channels, potential):
    """Energy of the augmentation charge in an added spherical potential."""
    charge_density = reference[l][1]**2 - channels[l][0]**2
    return np.sum((wr * charge_density * potential)[inside])


def paw_level(l, v_loc, channels, extra=np.zeros_like(r)):
    u, kinetic = basis[l]
    _, projector, strength, q_aug = channels[l]
    strength = strength + augmentation_energy(l, channels, extra)
    b = u @ (wr * projector)
    h = kinetic + (u * wr * (v_loc + extra)) @ u.T + strength * np.outer(b, b)
    return eigh(h, np.eye(len(b)) + q_aug * np.outer(b, b),
                eigvals_only=True)[0]


# Take the first local potential whose lowest states are the reference states.
for depth in (0.0, -0.5, -1.0, -1.5):
    v_loc, channels = make_dataset(depth)
    level_error = max(abs(paw_level(l, v_loc, channels) - reference[l][0])
                      for l in (0, 1))
    if level_error < 1e-3:
        break
assert level_error < 1e-3, level_error

# Transferability: added potentials outside and inside the sphere.
added = {'outer': np.where(inside, 0.0, 0.005 * (r - rc)**2),
         'inner': -0.02 * np.exp(-r**2 / 4)}
shifts = {}
for kind, potential in added.items():
    for l, index in ((0, 1), (1, 0)):
        ae = all_electron(l, v_ae + potential)[0][index] - reference[l][0]
        paw = (paw_level(l, v_loc, channels, potential)
               - paw_level(l, v_loc, channels))
        assert abs(ae - paw) < 0.05 * abs(ae), (kind, l, ae, paw)
        shifts[kind, l] = (ae * HA, paw * HA)


def momentum_level(l, ecut_ev):
    """Lowest atomic level in a continuous momentum basis below the cutoff."""
    q, wq = panel(0.0, np.sqrt(2 * ecut_ev / HA), 140)
    waves = spherical_jn(l, np.outer(q, r))
    waves *= (np.sqrt(2 * wq / np.pi) * q)[:, None]
    _, projector, strength, q_aug = channels[l]
    b = waves @ (wr * r * projector)
    h = np.diag(q**2 / 2) + (waves * wr * r**2 * v_loc) @ waves.T
    h += strength * np.outer(b, b)
    return HA * eigh(h, np.eye(len(q)) + q_aug * np.outer(b, b),
                     eigvals_only=True, subset_by_index=[0, 0])[0]


def kinetic_tail(l, ecut_ev, top_ev):
    q, wq = panel(np.sqrt(2 * ecut_ev / HA), np.sqrt(2 * top_ev / HA), 100)
    wave = spherical_jn(l, np.outer(q, r)) @ (wr * r * channels[l][0])
    return HA * np.sum(wq * q**4 * wave**2) / np.pi


filling = np.array([1.0, 3.0])
TOP = 1500.0
top_level = np.array([momentum_level(l, TOP) for l in (0, 1)])
top_error = top_level - HA * np.array([x[0] for x in reference])
assert np.max(np.abs(top_error)) < 0.02, top_error
atom_cuts = [250.0, 300.0, 400.0, 500.0, 600.0]
atom_error, atom_slope, atom_tail, atom_pulay = {}, {}, {}, {}
for ec in atom_cuts:
    level = np.array([momentum_level(l, ec) for l in (0, 1)])
    atom_error[ec] = filling @ (level - top_level)
    atom_slope[ec] = np.array([(momentum_level(l, ec + 5)
                                - momentum_level(l, ec - 5)) / 10
                               for l in (0, 1)])
    atom_tail[ec] = filling @ [kinetic_tail(l, ec, TOP) for l in (0, 1)]
    atom_pulay[ec] = 2 * ec / (3 * VOL_ATOM) * (filling @ atom_slope[ec])
for ec in atom_cuts[:3]:
    assert 0.5 < atom_tail[ec] / atom_error[ec] < 1.5, (atom_tail, atom_error)

# Diamond structure with atoms at +tau and -tau, so all matrices are real.
cell_ang = 2 * VOL_ATOM
omega0 = cell_ang / BOHR**3
a0 = (4 * omega0)**(1 / 3)
recip = 2 * np.pi / a0 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
tau = a0 / 8 * np.ones(3)
bond0 = a0 * np.sqrt(3) / 4
# The atomic potential is kept up to rc and ends smoothly at R_END.
t = np.clip((r - rc) / (R_END - rc), 0, 1)
v_site = v_loc * (1 - t**3 * (10 - 15 * t + 6 * t**2))
q_table = np.linspace(0.0, 17.0, 600)
bessel = [spherical_jn(l, np.outer(q_table, r)) for l in (0, 1)]
v_form = CubicSpline(q_table, 4 * np.pi * bessel[0] @ (wr * r**2 * v_site))
p_form = [CubicSpline(q_table, bessel[l] @ (wr * r * channels[l][1]))
          for l in (0, 1)]
far = r > 1.0
shell_integral = CubicSpline(r[far], (r * v_site)[far]).antiderivative()


def neighbour_average(ratio):
    """Spherical average, about one atom, of its four neighbours' potential.
    More distant atoms do not reach the augmentation sphere."""
    bond = bond0 * ratio**(1 / 3)
    x = r[inside]
    average = np.zeros_like(r)
    average[inside] = 4 * (shell_integral(bond + x)
                           - shell_integral(bond - x)) / (2 * x * bond)
    return average


def crystal_matrices(vectors, ratio):
    """Hamiltonian and overlap at volume ratio * omega0 for a fixed set."""
    omega = omega0 * ratio
    neighbours = neighbour_average(ratio)
    angle = vectors @ tau
    phase = 2 * np.cos(angle[:, None] - angle[None, :])
    k = vectors * ratio**(-1 / 3)
    gram = k @ k.T
    k2 = np.diag(gram)
    length = np.sqrt(k2)
    distance = np.sqrt(np.maximum(k2[:, None] + k2[None, :] - 2 * gram, 0))
    h = np.diag(k2 / 2) + phase * v_form(distance) / omega
    overlap = np.eye(len(k))
    for l in (0, 1):
        f = p_form[l](length)
        m = 4 * np.pi * (2 * l + 1) / omega * phase * np.outer(f, f)
        if l == 1:
            m = m * gram / np.outer(length, length)
        strength = channels[l][2] + augmentation_energy(l, channels, neighbours)
        h += strength * m
        overlap += channels[l][3] * m
    return h, overlap


def band_energy(pair, n):
    h, overlap = pair
    return 2 * HA * np.sum(eigh(h[:n, :n], overlap[:n, :n], eigvals_only=True,
                               subset_by_index=[0, 3]))


span = np.arange(-7, 8)
integers = np.array(np.meshgrid(span, span, span)).reshape(3, -1).T
n_k, delta, HIGH = 32, 0.05, 500.0
cuts = np.array([250.0, 300.0, 400.0])
e_cut, e_set, e_vol0 = (np.zeros((3, 2)) for _ in range(3))
mean_n, e_high = np.zeros(3), np.zeros(2)
e_low_mid, e_high_mid = 0.0, 0.0
ratios = (1 - delta, 1 + delta)
for i in range(n_k):
    frac = ((i + 0.5) * np.array([0.8191725, 0.6710436, 0.5497005])) % 1 - 0.5
    vectors = (integers + frac) @ recip
    kinetic_ev = HA * np.sum(vectors**2, axis=1) / 2
    order = np.argsort(kinetic_ev)
    order = order[kinetic_ev[order] <= HIGH]
    vectors, kinetic_ev = vectors[order], kinetic_ev[order]
    middle = crystal_matrices(vectors, 1.0)
    strained = [crystal_matrices(vectors, x) for x in ratios]
    e_high_mid += band_energy(middle, len(order)) / n_k
    e_low_mid += band_energy(
        middle, np.searchsorted(kinetic_ev, cuts[0])) / n_k
    for side in (0, 1):
        e_high[side] += band_energy(strained[side], len(order)) / n_k
    for j, ec in enumerate(cuts):
        n_fixed = np.searchsorted(kinetic_ev, ec)
        mean_n[j] += n_fixed / n_k
        for side, x in enumerate(ratios):
            n_new = np.searchsorted(kinetic_ev, ec * x**(2 / 3))
            e_cut[j, side] += band_energy(strained[side], n_new) / n_k
            e_set[j, side] += band_energy(strained[side], n_fixed) / n_k
            e_vol0[j, side] += band_energy(middle, n_new) / n_k
    if i == 0:
        # Fixed-set stress from matrix derivatives against energy differences.
        n = np.searchsorted(kinetic_ev, 300.0)
        step = 1e-3
        low = crystal_matrices(vectors[:n], 1 - step)
        high = crystal_matrices(vectors[:n], 1 + step)
        eps, c = eigh(middle[0][:n, :n], middle[1][:n, :n],
                      subset_by_index=[0, 3])
        dh = (high[0] - low[0]) / (2 * step)
        ds = (high[1] - low[1]) / (2 * step)
        overlap_part = 2 * HA * sum(
            eps[b] * c[:, b] @ ds @ c[:, b] for b in range(4)) / cell_ang
        matrix_p = overlap_part - 2 * HA * sum(
            c[:, b] @ dh @ c[:, b] for b in range(4)) / cell_ang
        energy_p = -(band_energy(high, n) - band_energy(low, n)) / (
            2 * step * cell_ang)
        assert abs(matrix_p - energy_p) < 1e-3 * max(1.0, abs(energy_p)), (
            matrix_p, energy_p)

dv = 2 * delta * cell_ang
p_cut = -(e_cut[:, 1] - e_cut[:, 0]) / dv
p_set = -(e_set[:, 1] - e_set[:, 0]) / dv
p_high = -(e_high[1] - e_high[0]) / dv
width = cuts * ((1 + delta)**(2 / 3) - (1 - delta)**(2 / 3))
slope = (e_vol0[:, 1] - e_vol0[:, 0]) / width
formula = 2 * cuts / (3 * cell_ang) * slope
direct = p_set - p_cut
assert np.all(slope < 0), slope
# Finite strain moves whole shells; this leaves a second-order difference.
assert np.all(np.abs(direct - formula) < 0.15 * np.abs(formula)
              + 0.02 * np.max(np.abs(formula))), (direct, formula)
assert (np.sum(np.abs(p_cut - p_high))
        < 0.5 * np.sum(np.abs(p_set - p_high))), (p_cut, p_set, p_high)
crystal_drop = (e_low_mid - e_high_mid) / 2
atom_drop = atom_error[cuts[0]] - atom_error[HIGH]
assert 0.5 < crystal_drop / atom_drop < 2.0, (crystal_drop, atom_drop)

print(f"augmentation radius: {RC_ANG:.2f} angstrom")
print(f"volume per atom: {VOL_ATOM:.1f} angstrom^3")
print(f"end of atomic potential in crystal: {R_END * BOHR:.3f} angstrom")
print(f"radial-equation residuals, 2s and 2p: {residuals[0]:.1e}, "
      f"{residuals[1]:.1e} atomic units")
print(f"local potential at nucleus: {HA * v_loc[0]:.2f} eV")
for l, name in enumerate(('2s', '2p')):
    print(f"{name} all-electron level: {HA * reference[l][0]:.3f} eV")
    print(f"{name} PAW level at {TOP:.0f} eV cutoff: {top_level[l]:.3f} eV")
    print(f"{name} augmentation charge: {channels[l][3]:.4f} electrons")
    for kind in added:
        print(f"{name} shift by {kind} potential, all-electron and PAW: "
              f"{shifts[kind, l][0]:.4f}, {shifts[kind, l][1]:.4f} eV")
print("Atomic estimate, filling s1 p3")
for ec in atom_cuts:
    print(f"Ecut {ec:.0f} eV: truncation error {1000 * atom_error[ec]:.2f} meV,"
          f" kinetic-tail estimate {1000 * atom_tail[ec]:.2f} meV")
    print(f"  slope per s and p electron: {1000 * atom_slope[ec][0]:.4f}, "
          f"{1000 * atom_slope[ec][1]:.4f} meV/eV")
    print(f"  Pulay pressure: {atom_pulay[ec]:.6f} eV/angstrom^3"
          f" = {GPA * atom_pulay[ec]:.3f} GPa")
print(f"Crystal test: {n_k} k points, volume change +/-{100 * delta:.0f} percent")
for j, ec in enumerate(cuts):
    print(f"Ecut {ec:.0f} eV: mean plane waves {mean_n[j]:.1f}, "
          f"dE/dEcut per cell {1000 * slope[j]:.4f} meV/eV")
    print(f"  band pressure, fixed set and fixed cutoff: "
          f"{p_set[j]:.5f}, {p_cut[j]:.5f} eV/angstrom^3")
    print(f"  difference, direct and formula: {direct[j]:.5f}, "
          f"{formula[j]:.5f} eV/angstrom^3")
    print(f"  formula in GPa: {GPA * formula[j]:.3f} GPa")
print(f"band pressure at {HIGH:.0f} eV, fixed set: {p_high:.5f} eV/angstrom^3")
print(f"one-k fixed-set pressure, matrix and energy: {matrix_p:.5f}, "
      f"{energy_p:.5f} eV/angstrom^3")
print(f"overlap-derivative part of it: {overlap_part:.5f} eV/angstrom^3")
print(f"energy drop per atom {cuts[0]:.0f} to {HIGH:.0f} eV, crystal and atom: "
      f"{1000 * crystal_drop:.2f}, {1000 * atom_drop:.2f} meV")
print("all tests passed")
```

Output:

```
augmentation radius: 0.74 angstrom
volume per atom: 6.0 angstrom^3
end of atomic potential in crystal: 1.482 angstrom
radial-equation residuals, 2s and 2p: 2.0e-05, 9.1e-06 atomic units
local potential at nucleus: -80.75 eV
2s all-electron level: -13.629 eV
2s PAW level at 1500 eV cutoff: -13.629 eV
2s augmentation charge: -0.0748 electrons
2s shift by outer potential, all-electron and PAW: 0.0602, 0.0602 eV
2s shift by inner potential, all-electron and PAW: -0.3029, -0.3029 eV
2p all-electron level: -5.420 eV
2p PAW level at 1500 eV cutoff: -5.420 eV
2p augmentation charge: 0.0754 electrons
2p shift by outer potential, all-electron and PAW: 0.1272, 0.1273 eV
2p shift by inner potential, all-electron and PAW: -0.2778, -0.2777 eV
Atomic estimate, filling s1 p3
Ecut 250 eV: truncation error 448.67 meV, kinetic-tail estimate 489.74 meV
  slope per s and p electron: -0.0724, -3.3613 meV/eV
  Pulay pressure: -0.282117 eV/angstrom^3 = -45.200 GPa
Ecut 300 eV: truncation error 137.48 meV, kinetic-tail estimate 143.19 meV
  slope per s and p electron: -0.0354, -1.0989 meV/eV
  Pulay pressure: -0.111070 eV/angstrom^3 = -17.795 GPa
Ecut 400 eV: truncation error 27.43 meV, kinetic-tail estimate 29.15 meV
  slope per s and p electron: -0.0010, -0.0308 meV/eV
  Pulay pressure: -0.004157 eV/angstrom^3 = -0.666 GPa
Ecut 500 eV: truncation error 24.87 meV, kinetic-tail estimate 26.42 meV
  slope per s and p electron: -0.0013, -0.0195 meV/eV
  Pulay pressure: -0.003317 eV/angstrom^3 = -0.531 GPa
Ecut 600 eV: truncation error 14.93 meV, kinetic-tail estimate 15.49 meV
  slope per s and p electron: -0.0017, -0.0371 meV/eV
  Pulay pressure: -0.007540 eV/angstrom^3 = -1.208 GPa
Crystal test: 32 k points, volume change +/-5 percent
Ecut 250 eV: mean plane waves 108.0, dE/dEcut per cell -15.6470 meV/eV
  band pressure, fixed set and fixed cutoff: -9.49156, -9.27694 eV/angstrom^3
  difference, direct and formula: -0.21462, -0.21732 eV/angstrom^3
  formula in GPa: -34.819 GPa
Ecut 300 eV: mean plane waves 141.8, dE/dEcut per cell -4.4501 meV/eV
  band pressure, fixed set and fixed cutoff: -9.37914, -9.30660 eV/angstrom^3
  difference, direct and formula: -0.07254, -0.07417 eV/angstrom^3
  formula in GPa: -11.883 GPa
Ecut 400 eV: mean plane waves 217.5, dE/dEcut per cell -0.2970 meV/eV
  band pressure, fixed set and fixed cutoff: -9.30521, -9.29857 eV/angstrom^3
  difference, direct and formula: -0.00663, -0.00660 eV/angstrom^3
  formula in GPa: -1.057 GPa
band pressure at 500 eV, fixed set: -9.30267 eV/angstrom^3
one-k fixed-set pressure, matrix and energy: -8.58790, -8.58791 eV/angstrom^3
overlap-derivative part of it: 0.26778 eV/angstrom^3
energy drop per atom 250 to 500 eV, crystal and atom: 307.47, 423.79 meV
all tests passed
```
